# Matrix elements of one-electron tensor operators in $l^n$ by fractional parentage: test program

```python
"""Reduced elements of U^k and V^{1k} in l^n: parentage formula (cfp from the
antisymmetrizer, 6j symbols) versus direct evaluation with explicit
antisymmetric wave functions for d^3 and f^2. Also tests the factor n, sum
rules, the jj spectrum and the d^3 Coulomb + spin-orbit spectrum.
Angular momenta S, L, J, M are stored doubled; l, k are not."""
import numpy as np
from math import factorial as fa, sqrt
from fractions import Fraction as Fr
from functools import lru_cache
from itertools import combinations, permutations
from scipy.special import lpmv
from scipy.constants import physical_constants
from sympy import Rational as Rt
from sympy.physics.wigner import wigner_3j, wigner_6j

def ph(x):  # (-1)^(x/2)
    assert x % 2 == 0
    return 1 - 2*((x//2) % 2)

def delta(a, b, c):
    if (a+b+c) % 2 or c > a+b or c < abs(a-b):
        return Fr(0)
    return Fr(fa((a+b-c)//2)*fa((a-b+c)//2)*fa((b+c-a)//2), fa((a+b+c)//2+1))

@lru_cache(None)
def w3(a, b, c, x, y, z):
    d = delta(a, b, c)
    if x+y+z or d == 0 or any(abs(m) > j or (j+m) % 2 for j, m in ((a, x), (b, y), (c, z))):
        return 0.0
    for j, m in ((a, x), (b, y), (c, z)):
        d *= fa((j+m)//2)*fa((j-m)//2)
    s = Fr(0)
    for t in range((a+b-c)//2+1):
        g = [t, (c-b+x)//2+t, (c-a-y)//2+t, (a+b-c)//2-t, (a-x)//2-t, (b+y)//2-t]
        if min(g) >= 0:
            term = Fr((-1)**t)
            for v in g:
                term /= fa(v)
            s += term
    return ph(a-b-z)*float(s)*sqrt(d)

@lru_cache(None)
def w6(a, b, c, d, e, f):
    tri = [(a, b, c), (a, e, f), (d, b, f), (d, e, c)]
    p = Fr(1)
    for t in tri:
        p *= delta(*t)
    if p == 0:
        return 0.0
    ts = [sum(t)//2 for t in tri]
    qs = [(a+b+d+e)//2, (b+c+e+f)//2, (a+c+d+f)//2]
    s = Fr(0)
    for t in range(max(ts), min(qs)+1):
        term = Fr((-1)**t*fa(t+1))
        for v in [t-x for x in ts]+[x-t for x in qs]:
            term /= fa(v)
        s += term
    return float(s)*sqrt(p)

def cg(a, x, b, y, c, z):
    return ph(a-b+z)*sqrt(c+1)*w3(a, b, c, x, y, -z)

for g in [(4, 6, 6, 6, 4, 4), (1, 3, 2, 3, 1, 2), (3, 6, 9, 8, 1, 2), (6, 10, 6, 10, 6, 12)]:
    assert abs(w6(*g)-float(wigner_6j(*[Rt(x, 2) for x in g]))) < 1e-13
for g in [(6, 4, 10, -2, 4, -2), (3, 2, 1, -1, 2, -1), (6, 12, 6, 4, -6, 2)]:
    assert abs(w3(*g)-float(wigner_3j(*[Rt(x, 2) for x in g]))) < 1e-13

I2 = np.eye(2); sz = np.diag([.5, -.5]); sp = np.array([[0., 1.], [0., 0.]])
spin = {2: -sp/sqrt(2), 0: sz, -2: sp.T/sqrt(2)}   # spherical components of s

def orb(l):
    ms = list(range(l, -l-1, -1)); lp = np.zeros((2*l+1, 2*l+1))
    for i in range(1, 2*l+1):
        lp[i-1, i] = sqrt(l*(l+1)-ms[i]*(ms[i]+1))
    return ms, np.diag(np.array(ms, float)), lp

def act(h, i, X):  # one-electron matrix h on electron i
    return np.moveaxis(np.tensordot(h, X, axes=(1, i)), 0, i)

def fixsign(c):
    return 1.0 if c[np.argmax(abs(c) > 1e-9)] > 0 else -1.0

class Shell:
    """Explicit antisymmetric states of l^n, sorted into terms."""
    def __init__(s, l, n):
        s.l, s.n, d = l, n, 4*l+2
        dets = list(combinations(range(d), n)); s.nd = len(dets)
        s.B = np.zeros((d,)*n+(s.nd,))
        for j, det in enumerate(dets):
            for p in permutations(range(n)):
                inv = sum(p[a] > p[b] for a in range(n) for b in range(a+1, n))
                s.B[tuple(det[x] for x in p)+(j,)] = (-1)**inv/sqrt(fa(n))
        s.F = s.B.reshape(-1, s.nd)
        s.par = Shell(l, n-1) if n > 1 else None
        ms, lz, lp = orb(l); Il = np.eye(2*l+1)
        Lp, Sp = s.one(np.kron(lp, I2)), s.one(np.kron(Il, sp))
        ML = np.rint(2*np.diag(s.one(np.kron(lz, I2)))).astype(int)
        MS = np.rint(2*np.diag(s.one(np.kron(Il, sz)))).astype(int)
        s.terms = []
        for S in range(n, -1, -2):
            for L in range(2*n*l, -1, -2):
                idx = np.where((ML == L) & (MS == S))[0]
                if len(idx) == 0:
                    continue
                M = np.vstack([Lp[:, idx], Sp[:, idx]])
                w, v = np.linalg.eigh(M.T@M)
                N = np.zeros((s.nd, int(sum(w < 1e-8))))
                if N.shape[1] == 0:
                    continue
                N[idx] = v[:, w < 1e-8]
                name = f"{S+1}{'SPDFGHI'[L//2]}"; names = [name]
                if n == 1:
                    N, O = abs(N), np.ones((1, 1))
                else:
                    O = (s.F@N).T@np.array([s.coupled(p, S, L) for p in s.par.terms]).T
                if N.shape[1] == 2:   # seniority: last parent is 1S
                    o = O[:, -1]/np.linalg.norm(O[:, -1])
                    R = np.array([[o[0], -o[1]], [o[1], o[0]]])
                    N, O, names = N@R, R.T@O, [name+"1", name+"3"]
                for j, nm in enumerate(names):
                    sg = fixsign(O[j]); st = {}; row = sg*N[:, j]
                    for a in range(S, -S-1, -2):
                        w_ = row
                        for b in range(L, -L-1, -2):
                            st[a, b] = w_
                            if b > -L:
                                w_ = Lp.T@w_; w_ = w_/np.linalg.norm(w_)
                        if a > -S:
                            row = Sp.T@row; row = row/np.linalg.norm(row)
                    s.terms.append(dict(name=nm, S=S, L=L, st=st, ov=sg*O[j]))
    def mat(s, X):
        return s.F.T@X.reshape(-1, s.nd)
    def one(s, h):
        return s.mat(sum(act(h, i, s.B) for i in range(s.n)))
    def coupled(s, p, S, L):  # |parent(1..n-1), electron n; S S L L>
        d = 4*s.l+2; out = np.zeros((d**(s.n-1), d))
        for (a, b), v in p['st'].items():
            x, y = S-a, L-b
            if abs(x) == 1 and abs(y) <= 2*s.l:
                c = cg(p['S'], a, 1, x, S, S)*cg(p['L'], b, 2*s.l, y, L, L)
                out[:, (s.l-y//2)*2+(1-x)//2] += c*(s.par.F@v)
        return out.ravel()

def algebraic_cfp(sh, t):  # from the antisymmetrizer, 6j symbols only
    if sh.n == 2:
        return np.ones(1)
    P, l2 = sh.par.terms, 2*sh.l
    ok = [delta(p['S'], 1, t['S'])*delta(p['L'], l2, t['L']) > 0 for p in P]
    A = np.array([[((p is q and ok[i])+2*sqrt((p['S']+1)*(p['L']+1)*(q['S']+1)*(q['L']+1))
                   * w6(1, 1, p['S'], 1, t['S'], q['S'])*w6(l2, l2, p['L'], l2, t['L'], q['L']))/3
                   for q in P] for i, p in enumerate(P)])
    assert abs(A@A-A).max() < 1e-12
    j = int(np.argmax(np.diag(A)))
    if len(t['name']) == 3:
        if t['name'][2] == '1':
            j = len(P)-1
        else:
            A = A-np.outer(A[:, -1], A[:, -1])/A[-1, -1]; j = int(np.argmax(np.diag(A)))
    c = A[:, j]/sqrt(A[j, j])
    return c*fixsign(c)

def pieces(sh, a, b, k):  # per parent: cfp product, phase*6j orbital, phase*6j spin
    return [(p['name'], ca*cb,
             ph(p['L']+2*sh.l+a['L']+2*k)*w6(2*sh.l, a['L'], p['L'], b['L'], 2*sh.l, 2*k),
             ph(p['S']+a['S']+3)*w6(1, a['S'], p['S'], b['S'], 1, 2))
            for p, ca, cb in zip(sh.par.terms, a['c'], b['c'])]
def U(sh, a, b, k):
    if a['S'] != b['S']:
        return 0.0
    return sh.n*sqrt((a['L']+1)*(b['L']+1))*sum(c*o for _, c, o, _s in pieces(sh, a, b, k))
def V(sh, a, b, k):
    return sh.n*sqrt(1.5*(a['L']+1)*(b['L']+1)*(a['S']+1)*(b['S']+1))*sum(
        c*o*s for _, c, o, s in pieces(sh, a, b, k))
def so(sh, a, b, J):
    l = sh.l
    return sqrt(l*(l+1)*(2*l+1))*ph(b['S']+a['L']+J)*w6(a['S'], a['L'], J, b['L'], b['S'], 2)*V(sh, a, b, 1)
def fk(sh, a, b, k):
    if (a['S'], a['L']) != (b['S'], b['L']):
        return 0.0
    l = sh.l; C2 = ((2*l+1)*w3(2*l, 2*k, 2*l, 0, 0, 0))**2
    uu = sum(ph(a['L']-x['L'])*U(sh, a, x, k)*U(sh, x, b, k) for x in sh.terms)/(a['L']+1)
    return C2/2*(uu-(a is b)*sh.n/(2*l+1))
def block(sh, J, f):
    T = [t for t in sh.terms if abs(t['S']-t['L']) <= J <= t['S']+t['L']]
    return T, np.array([[f(a, b) for b in T] for a in T])
def spectrum(sh, f):
    out = []
    for J in range(sh.n % 2, 30, 2):
        T, H = block(sh, J, lambda a, b: f(a, b, J))
        if T:
            assert abs(H-H.T).max() < 1e-12
            out += list(np.linalg.eigvalsh(H))*(J+1)
    return np.sort(out)
def ex(x):
    if abs(x) < 1e-10:
        return "0"
    f = Fr(x*x).limit_denominator(10**6)
    return ("+" if x > 0 else "-")+f"sqrt({f})" if abs(f-x*x) < 1e-13 else f"{x:+.8f}"

def test(sh, tag):
    l, n = sh.l, sh.n; ms = orb(l)[0]
    for t in sh.terms:
        t['c'] = algebraic_cfp(sh, t)
        assert abs(t['ov']@t['ov']-1) < 1e-11
    ec = max(abs(t['c']-t['ov']).max() for t in sh.terms)
    lab = [(t, m) for t in sh.terms for m in t['st']]
    T = np.array([t['st'][m] for t, m in lab]).T
    assert T.shape == (sh.nd, sh.nd) and abs(T.T@T-np.eye(sh.nd)).max() < 1e-11
    eu = ev = 0.0
    for k in range(2*l+1):
        Ud, Vd = {}, {}
        for q in range(-2*k, 2*k+1, 2):
            u = np.array([[ph(2*l-2*m)*w3(2*l, 2*k, 2*l, -2*m, q, 2*x) for x in ms] for m in ms])
            full = sh.one(np.kron(u, I2))
            assert abs(full-n*sh.mat(act(np.kron(u, I2), n-1, sh.B))).max() < 1e-12
            Ud[q] = T.T@full@T
            for r in spin:
                Vd[q, r] = T.T@sh.one(np.kron(u, spin[r]))@T
        R = {(a['name'], b['name']): (U(sh, a, b, k), V(sh, a, b, k)) for a in sh.terms for b in sh.terms}
        for i, (a, (sa, la)) in enumerate(lab):
            for j, (b, (sb, lb)) in enumerate(lab):
                q, r = la-lb, sa-sb
                if abs(q) > 2*k or abs(r) > 2:
                    continue
                wo = ph(a['L']-la)*w3(a['L'], 2*k, b['L'], -la, q, lb)
                ws = ph(a['S']-sa)*w3(a['S'], 2, b['S'], -sa, r, sb)
                ru, rv = R[a['name'], b['name']]
                eu = max(eu, abs(Ud[q][i, j]-(r == 0)*wo*ru))
                ev = max(ev, abs(Vd[q, r][i, j]-wo*ws*rv))
    for a in sh.terms:
        L, S = a['L']/2, a['S']/2
        for b in sh.terms:
            assert abs(U(sh, a, b, 1)-(a is b)*sqrt(L*(L+1)*(2*L+1)/(l*(l+1)*(2*l+1)))) < 1e-12
            assert abs(V(sh, a, b, 0)-(a is b)*sqrt(S*(S+1)*(2*S+1)*(2*L+1)/(2*l+1))) < 1e-12
            assert abs(U(sh, a, b, 2)-ph(a['L']-b['L'])*U(sh, b, a, 2)) < 1e-12
            assert abs(V(sh, a, b, 1)-ph(a['L']-b['L']+a['S']-b['S'])*V(sh, b, a, 1)) < 1e-12
    jj = np.sort([sum(c) for c in combinations([l/2]*(2*l+2)+[-(l+1)/2]*(2*l), n)])
    ej = abs(spectrum(sh, lambda a, b, J: so(sh, a, b, J))-jj).max()
    assert max(ec, eu, ev, ej) < 1e-10
    print(f"{tag}: {sh.nd} states; max dev cfp {ec:.0e}, U {eu:.0e}, V {ev:.0e}, jj {ej:.0e}")
    return {t['name']: t for t in sh.terms}

d3, f2 = Shell(2, 3), Shell(3, 2)
D, Fq = test(d3, "d3"), test(f2, "f2")
assert abs(U(d3, D['2D1'], D['2D3'], 3)) < 1e-12

# direct Coulomb + spin-orbit Hamiltonian of d^3, C^k by quadrature
F2, F4, zeta = 0.33, 0.21, 0.0012
cm = physical_constants['hartree-inverse meter relationship'][0]/100
xg, wg = np.polynomial.legendre.leggauss(20)
def theta(l, m):
    a = abs(m)
    return sqrt((2*l+1)/2*fa(l-a)/fa(l+a))*lpmv(a, l, xg)*((-1)**a if m < 0 else 1)
ms, lz, lp = orb(2)
def Cm(k, q):
    return np.kron(np.array([[sqrt(2/(2*k+1))*np.sum(wg*theta(2, m)*theta(k, q)*theta(2, x))
                              if m == q+x else 0.0 for x in ms] for m in ms]), I2)
H = zeta*d3.one(np.kron(lz, sz)+(np.kron(lp, sp.T)+np.kron(lp.T, sp))/2)
for k, Fv in ((2, F2), (4, F4)):
    for q in range(-k, k+1):
        for i, j in combinations(range(3), 2):
            H += Fv*(-1)**abs(q)*d3.mat(act(Cm(k, q), i, act(Cm(k, -q), j, d3.B)))
hf = lambda a, b, J: F2*fk(d3, a, b, 2)+F4*fk(d3, a, b, 4)+zeta*so(d3, a, b, J)
eh = abs(spectrum(d3, hf)-np.linalg.eigvalsh(H)).max()
assert eh < 1e-11
print(f"d3 Coulomb+SO spectrum, max dev {eh:.0e} Ha")

print("d3 cfp, parents "+" ".join(p['name'] for p in d3.par.terms))
for nm, t in D.items():
    print(f" {nm}: "+" ".join(ex(c) for c in t['c']))
a = D['4F']
for k, lab in ((2, "U2"), (1, "V11")):
    for nm, c, o, s in pieces(d3, a, a, k)[:2]:
        print(f"4F {lab} parent {nm}: cfp^2 {c:.6f}, phase*6j orb {o:+.6f}"
              + (f", spin {s:+.6f}" if k == 1 else ""))
print(f"prefactors: U2 {3*7}, V11 {3*sqrt(1.5)*28:.6f}")
print(f"<4F||U2||4F> = {U(d3, a, a, 2):+.6f}, <4F||V11||4F> = {V(d3, a, a, 1):+.6f}")
for x, y in [("4F", "4F"), ("4F", "4P"), ("4P", "4P"), ("4F", "2G"), ("2H", "2H"),
             ("2H", "2G"), ("2G", "2G"), ("2D1", "2D1"), ("2D1", "2D3"), ("2D3", "2D3")]:
    print(f"d3 {x},{y}: "+" ".join(f"U{k}={ex(U(d3, D[x], D[y], k))}" for k in (2, 3, 4))
          + f" V11={ex(V(d3, D[x], D[y], 1))}")
for x, y in [("3H", "3H"), ("3H", "3F"), ("3F", "3F"), ("3F", "3P"), ("3H", "1G"), ("1G", "1G")]:
    print(f"f2 {x},{y}: "+" ".join(f"U{k}={ex(U(f2, Fq[x], Fq[y], k))}" for k in (2, 4, 6))
          + f" V11={ex(V(f2, Fq[x], Fq[y], 1))}")
print(f"inputs: F2 {F2} Ha, F4 {F4} Ha, zeta {zeta} Ha; 1 Ha = {cm:.2f} cm^-1")
E = {n_: F2*fk(d3, D[n_], D[n_], 2)+F4*fk(d3, D[n_], D[n_], 4) for n_ in D}
for n_ in ("4F", "4P", "2H", "2G"):
    print(f"{n_}: 49 f2 {49*fk(d3, D[n_], D[n_], 2):+.4f}, 441 f4 {441*fk(d3, D[n_], D[n_], 4):+.4f},"
          f" E-E(4F) {E[n_]-E['4F']:.6f} Ha")
for J in (3, 5, 7, 9):
    e = so(d3, a, a, J)
    assert abs(e-(J/2*(J/2+1)-12-3.75)/6) < 1e-12   # Lande rule, lambda = zeta/3
    print(f"4F J={J}/2: 6j {w6(3, 6, J, 6, 3, 2):+.6f}, E_so {e:+.4f} zeta = {e*zeta:+.6f} Ha")
print(f"lambda = zeta/3 = {zeta/3:.6f} Ha = {zeta/3*cm:.2f} cm^-1; sqrt(30) = {sqrt(30):.6f}")
T, M = block(d3, 9, lambda x, y: so(d3, x, y, 9))
for t, row in zip(T, M):
    print(f"J=9/2 SO row {t['name']} (zeta): "+" ".join(f"{v:+.6f}" for v in row))
evs = np.linalg.eigvalsh(M)
assert abs(evs-np.array([-2, .5, 3])).max() < 1e-12
print("J=9/2 SO eigenvalues (zeta): "+" ".join(f"{v:+.4f}" for v in evs))
Hb = block(d3, 9, lambda x, y: hf(x, y, 9))[1]-E['4F']*np.eye(3)
ev, vec = np.linalg.eigh(Hb)
print("J=9/2 diagonal rel. 4F (Ha): "+" ".join(f"{v:.6f}" for v in np.diag(Hb)))
print("J=9/2 levels rel. 4F (Ha): "+" ".join(f"{v:.7f}" for v in ev))
print("J=9/2 levels rel. 4F (cm^-1): "+" ".join(f"{v*cm:.1f}" for v in ev))
sh2 = -sum(Hb[0, j]**2/(Hb[j, j]-Hb[0, 0]) for j in (1, 2))
assert abs(Hb[0, 0]+sh2-ev[0]) < 0.01*abs(sh2)   # remainder is of higher order in zeta/gap
print(f"4F9/2 second-order shift {sh2:.4e} Ha, exact {ev[0]-Hb[0, 0]:.4e} Ha")
print("lowest level weights "+" ".join(f"{t['name']} {w**2:.5f}" for t, w in zip(T, vec[:, 0])))
print("ALL CHECKS PASSED")
```

Printed output:

```
d3: 120 states; max dev cfp 4e-16, U 1e-14, V 3e-15, jj 2e-15
f2: 91 states; max dev cfp 3e-16, U 1e-14, V 3e-15, jj 2e-15
d3 Coulomb+SO spectrum, max dev 7e-16 Ha
d3 cfp, parents 3F 3P 1G 1D 1S
 4F: +sqrt(4/5) -sqrt(1/5) 0 0 0
 4P: +sqrt(7/15) +sqrt(8/15) 0 0 0
 2H: +sqrt(1/2) 0 -sqrt(1/2) 0 0
 2G: +sqrt(1/2) 0 +sqrt(11/42) -sqrt(5/21) 0
 2F: +sqrt(1/10) +sqrt(2/5) -sqrt(5/14) -sqrt(1/7) 0
 2D1: +sqrt(7/20) +sqrt(3/20) +sqrt(3/20) +sqrt(1/12) -sqrt(4/15)
 2D3: +sqrt(3/20) -sqrt(7/20) -sqrt(5/28) +sqrt(9/28) 0
 2P: +sqrt(4/15) -sqrt(7/30) 0 -sqrt(1/2) 0
4F U2 parent 3F: cfp^2 0.800000, phase*6j orb -0.064153
4F U2 parent 3P: cfp^2 0.200000, phase*6j orb +0.139971
4F V11 parent 3F: cfp^2 0.800000, phase*6j orb +0.059761, spin +0.263523
4F V11 parent 3P: cfp^2 0.200000, phase*6j orb +0.159364, spin +0.263523
prefactors: U2 21, V11 102.878569
<4F||U2||4F> = -0.489898, <4F||V11||4F> = +2.160247
d3 4F,4F: U2=-sqrt(6/25) U3=-sqrt(3/5) U4=+sqrt(11/5) V11=+sqrt(14/3)
d3 4F,4P: U2=+sqrt(24/25) U3=-sqrt(6/5) U4=-sqrt(2/5) V11=0
d3 4P,4P: U2=+sqrt(21/25) U3=0 U4=0 V11=+sqrt(1/3)
d3 4F,2G: U2=0 U3=0 U4=0 V11=-sqrt(3)
d3 2H,2H: U2=+sqrt(429/175) U3=0 U4=-sqrt(143/315) V11=+sqrt(33/50)
d3 2H,2G: U2=-sqrt(66/175) U3=-sqrt(429/196) U4=-sqrt(429/140) V11=+sqrt(66/25)
d3 2G,2G: U2=+sqrt(198/1225) U3=-sqrt(99/196) U4=-sqrt(143/980) V11=+sqrt(81/100)
d3 2D1,2D1: U2=+sqrt(1/4) U3=+sqrt(1) U4=+sqrt(1/4) V11=+sqrt(3/8)
d3 2D1,2D3: U2=-sqrt(27/28) U3=0 U4=+sqrt(25/84) V11=+sqrt(7/8)
d3 2D3,2D3: U2=+sqrt(9/196) U3=-sqrt(9/49) U4=-sqrt(361/1764) V11=-sqrt(1/24)
f2 3H,3H: U2=+sqrt(143/126) U4=-sqrt(52/63) U6=-sqrt(85/63) V11=+sqrt(165/28)
f2 3H,3F: U2=+sqrt(44/63) U4=+sqrt(65/63) U6=-sqrt(14/9) V11=0
f2 3F,3F: U2=-sqrt(1/9) U4=-sqrt(1/9) U6=-sqrt(1/9) V11=+sqrt(3/2)
f2 3F,3P: U2=+sqrt(6/7) U4=-sqrt(11/21) U6=0 V11=0
f2 3H,1G: U2=0 U4=0 U6=0 V11=+sqrt(15/14)
f2 1G,1G: U2=+sqrt(27/539) U4=-sqrt(6877/5929) U6=+sqrt(1215/847) V11=0
inputs: F2 0.33 Ha, F4 0.21 Ha, zeta 0.0012 Ha; 1 Ha = 219474.63 cm^-1
4F: 49 f2 -15.0000, 441 f4 -72.0000, E-E(4F) 0.000000 Ha
4P: 49 f2 +0.0000, 441 f4 -147.0000, E-E(4F) 0.065306 Ha
2H: 49 f2 -6.0000, 441 f4 -12.0000, E-E(4F) 0.089184 Ha
2G: 49 f2 -11.0000, 441 f4 +13.0000, E-E(4F) 0.067415 Ha
4F J=3/2: 6j -0.169031, E_so -2.0000 zeta = -0.002400 Ha
4F J=5/2: 6j +0.098601, E_so -1.1667 zeta = -0.001400 Ha
4F J=7/2: 6j +0.000000, E_so +0.0000 zeta = +0.000000 Ha
4F J=9/2: 6j -0.126773, E_so +1.5000 zeta = +0.001800 Ha
lambda = zeta/3 = 0.000400 Ha = 87.79 cm^-1; sqrt(30) = 5.477226
J=9/2 SO row 4F (zeta): +1.500000 +0.000000 +1.581139
J=9/2 SO row 2H (zeta): -0.000000 -0.600000 +1.624808
J=9/2 SO row 2G (zeta): +1.581139 +1.624808 +0.600000
J=9/2 SO eigenvalues (zeta): -2.0000 +0.5000 +3.0000
J=9/2 diagonal rel. 4F (Ha): 0.001800 0.088464 0.068135
J=9/2 levels rel. 4F (Ha): 0.0017457 0.0680035 0.0886494
J=9/2 levels rel. 4F (cm^-1): 383.1 14925.1 19456.3
4F9/2 second-order shift -5.4270e-05 Ha, exact -5.4261e-05 Ha
lowest level weights 4F 0.99918 2H 0.00000 2G 0.00082
ALL CHECKS PASSED
```
